THE HOLE CHARGE IN A pMOS CHANNEL: MARGIN COMMENTS ON ITS NONLINEAR DIFFUSION EQUATION

The line under comment is

(A)  ∂q/∂t = ω_t ∂/∂ξ[(1 + 2q) ∂q/∂ξ],

with q = Q/(2nC_ox φ_t), ξ = x/L and ω_t = μφ_t/L². Here Q is the inversion charge per gate area, C_ox the oxide capacitance per area, n the slope factor, μ the hole mobility, L the channel length and φ_t = kT/e the thermal voltage. The elementary charge e is positive. The source is at x = 0, the drain at x = L.

1. Beside "the inversion charge Q(x,t)": what is presupposed

The body is n-type silicon with uniform donor density N_D. The channel has uniform width W, uniform oxide and uniform temperature, so that Q depends on x and t alone. Five premises are made at the outset.

(a) The potential varies slowly along x, and the vertical charge balance therefore holds separately at each x.
(b) The holes form a sheet at the interface, and below it lies a depletion layer of bare donors.
(c) The depletion layer follows the surface potential without delay.
(d) Holes are neither generated nor recombined in the channel, and none cross the oxide.
(e) The holes are nondegenerate and have a constant mobility.

Holes are positive, so the inversion charge equals +Q, with Q > 0. The surface potential ψ_s, measured from the neutral body, is negative in inversion. The band bending u = −ψ_s is therefore positive, and it replaces ψ_s in what follows.

2. Beside "continuity": which flux, which sign

Let J(x,t) be the hole current per width, counted positive from source to drain. A strip between x and x + dx holds the charge WQ dx. By premise (d) this charge changes through the two faces of the strip alone:

W dx ∂Q/∂t = WJ(x,t) − WJ(x + dx,t).

Division by W dx and the limit dx → 0 give

(1)  ∂Q/∂t = −∂J/∂x.

Integrated over the channel, (1) reads

d/dt ∫₀ᴸ Q dx = J(0,t) − J(L,t).

While the stored charge changes, the currents at the two ends differ, and the difference is the rate at which the channel fills.

3. Beside "drift-diffusion current": from a volume density to a sheet

At depth z the hole density is p(x,z,t), and the current density along x is

−eμp ∂ψ/∂x − eD ∂p/∂x.

In a sheet at the interface, ∂ψ/∂x takes its surface value ∂ψ_s/∂x. The depth integral of ep is Q. Since μ and D do not depend on z, integration over depth gives

J = −μQ ∂ψ_s/∂x − D ∂Q/∂x.

For nondegenerate holes the Einstein relation is D = μφ_t. With u = −ψ_s,

(2)  J = μQ ∂u/∂x − μφ_t ∂Q/∂x.

The first term is positive where the band bending grows towards the drain, because the field then pushes holes that way.

4. Beside "at fixed gate voltage": the charge balance behind the slope

Let V_GB be the gate-to-body voltage and V_FB the flat-band voltage. The semiconductor charge is Q + Q_B, where Q_B is the donor charge per area. The gate carries the opposite charge, apart from the part already contained in V_FB, and the oxide drop is −(Q + Q_B)/C_ox. Hence

V_GB = V_FB − u − (Q + Q_B)/C_ox.

Define the inverting gate voltage G = V_FB − V_GB, which grows as the gate is made more negative. Then

G = u + (Q + Q_B)/C_ox.

For a depletion layer of width d, Poisson's equation with zero field at the lower edge gives u = eN_D d²/(2ε_s), where ε_s is the permittivity of silicon. Its charge is Q_B = eN_D d = √(2eε_s N_D u). With γ = √(2eε_s N_D)/C_ox the balance becomes

(3)  Q = C_ox(G − u − γ√u).

Differentiation at fixed G gives

(4)  ∂Q/∂u = −nC_ox,  n = 1 + γ/(2√u) = 1 + √(eε_s N_D/(2u))/C_ox.

The 1 in n stands for the oxide, and the second term for the depletion layer, whose charge also changes with u.

A further premise now enters: (f) n is evaluated at one band bending u₀ and kept constant over the range of u that the channel passes through. With G₀ = u₀ + γ√u₀, equation (3) is then replaced by

(5)  Q = C_ox(G − G₀) − nC_ox(u − u₀).

5. Beside "dQ = −nC_ox dψ_s": the sign for holes

In a pMOS channel u = −ψ_s, so (5) gives dQ = +nC_ox dψ_s at fixed G. The form with the minus sign belongs to electrons on a p-type body, where the band bending is u = +ψ_s. Written with u, both cases read dQ = −nC_ox du.

The transport law also keeps its form. Electrons drift towards higher potential, so their flow, counted as positive charge magnitude moving along +x, is μQ ∂ψ_s/∂x − μφ_t ∂Q/∂x. With u = ψ_s this is (2). Under the corresponding premises, (A) therefore holds for both channel types, each with its own μ and n.

6. Beside "fixed": fixed in x, not in time

The gate is an equipotential, so at any instant G has the same value at all x. The x-derivative of (5) is therefore

(6)  ∂Q/∂x = −nC_ox ∂u/∂x,

even while G varies in time. The time derivative is different:

∂Q/∂t = C_ox dG/dt − nC_ox ∂u/∂t.

The derivation needs (6) alone, because the time derivative in (1) acts on Q itself and is left as it stands. This is why a moving gate does not spoil the result.

7. Beside "give": the substitution written out

From (6), ∂u/∂x = −(1/(nC_ox)) ∂Q/∂x. Inserted in (2), this gives

(7)  J = −μ[Q/(nC_ox) + φ_t] ∂Q/∂x.

Drift and diffusion now carry the same sign. Where holes are more numerous the band bending is smaller, and the resulting field drives them towards the sparser side, as diffusion does. Inserting (7) in (1) yields

(8)  ∂Q/∂t = μ ∂/∂x{[Q/(nC_ox) + φ_t] ∂Q/∂x}.

This is a diffusion equation whose diffusivity μ[Q/(nC_ox) + φ_t] grows with the local charge.

8. Beside "with q and ξ": where the 2 comes from

Put Q = Q₀q with Q₀ = 2nC_ox φ_t. Then Q/(nC_ox) = 2φ_t q, and the bracket in (8) becomes φ_t(1 + 2q). With x = Lξ, each x-derivative contributes a factor 1/L. Equation (8) turns into

Q₀ ∂q/∂t = (μφ_t/L²) Q₀ ∂/∂ξ[(1 + 2q) ∂q/∂ξ].

Here Q₀ was taken out of the derivatives, which is allowed because n, C_ox and T are constant. Division by Q₀ gives (A).

The ratio of drift to diffusion in (7) is Q/(nC_ox φ_t) = 2q. The two are equal at q = 1/2. In these comments weak inversion means 2q < 1, the range in which diffusion carries the larger share.

The expression in the square brackets of (A) is itself a gradient:

(1 + 2q) ∂q/∂ξ = ∂(q + q²)/∂ξ.

Equation (A) can therefore be written

(9)  ∂q/∂t = ω_t ∂²(q + q²)/∂ξ².

9. Beside "nonlinear": a solution that shows the extra term at work

Try a straight profile whose level may change: q = a − bξ + ct, with b > 0. Then ∂q/∂ξ = −b, and the right side of (A) is

ω_t ∂/∂ξ[−b(1 + 2q)] = 2b²ω_t.

The left side is c, so c = 2b²ω_t, and

q = a − bξ + 2b²ω_t t

solves (A) wherever it is positive, provided that the end values follow it. Under pure diffusion the same straight profile would stand still. Here the flux b(1 + 2q) is larger on the source side, where q is larger. More holes enter each strip than leave it, and the level rises.

10. Beside "the gate drive": where it went

Neither G nor dG/dt appears in (A). They do appear if the same physics is written for the band bending. The time derivative in comment 6, together with (6) and (8), gives

∂u/∂t = (1/n) dG/dt + μ ∂/∂x{[Q/(nC_ox) + φ_t] ∂u/∂x}.

The source term (1/n) dG/dt describes the immediate response of the surface potential. Consider an abrupt gate step δG and an interior point where the right side of (A) stays bounded. During a vanishing time q cannot change there, so (5) requires δu = δG/n. The donor charge takes up the step at first, by the amount (n − 1)C_ox δu. The additional holes arrive later, through the ends, as the integrated form of (1) demands.

11. Beside "end values": how the gate sets them

Another premise is needed: (g) at each end the holes are in equilibrium with the adjoining contact. Let V ≥ 0 be the reverse bias of that contact, that is, the body potential minus the contact potential. Boltzmann statistics make the surface hole density proportional to exp[(u − V)/φ_t]. With a constant effective thickness of the hole layer,

Q = K exp[(u − V)/φ_t],

where K is constant. Hence u = V + φ_t ln(Q/K). Insert this in (5), divide by nC_ox φ_t, and write Q = Q₀q:

2q = (G − G₀)/(nφ_t) − (V − u₀)/φ_t − ln q − ln(Q₀/K).

The constants combine into one reference voltage,

G_T = G₀ − nu₀ + nφ_t ln(Q₀/K),

and the end value obeys

(10)  2q + ln q = v,  v = (G − G_T)/(nφ_t) − V/φ_t.

The left side rises steadily from −∞ to +∞ as q goes from 0 to ∞, so each v fixes one q. To solve for it, exponentiate (10) and multiply by 2, which gives 2q exp(2q) = 2 exp(v). By the definition of the Lambert function W₀, the inverse of y exp(y) for y ≥ 0,

(11)  q = ½ W₀(2 exp(v)).

The same relation agrees with the transport law. Inside the channel, let V(x,t) be defined by (10). At fixed t its gradient is

∂V/∂x = −φ_t(2 + 1/q) ∂q/∂x,

and μQ ∂V/∂x reproduces (7). Thus V acts as the quasi-Fermi potential of the holes, counted downwards from the body.

12. Beside "only through the end values": a proof, and one addition

The initial profile must be given too. With it, the end values determine the smooth non-negative solution completely. To see this, let q₁ and q₂ be two such solutions with the same initial profile and the same end values, and let δ = q₁ − q₂. Since

(q₁ + q₁²) − (q₂ + q₂²) = (1 + q₁ + q₂)δ,

equation (9) gives

∂δ/∂t = ω_t ∂²(sδ)/∂ξ²,  s = 1 + q₁ + q₂ ≥ 1.

Define θ by −∂²θ/∂ξ² = δ, with θ = 0 at both ends. One integration by parts gives

½ d/dt ∫₀¹ (∂θ/∂ξ)² dξ = ∫₀¹ θ ∂δ/∂t dξ.

Two more, with θ and δ zero at the ends, turn the right side into −ω_t ∫₀¹ sδ² dξ, which is not positive. The integral of (∂θ/∂ξ)² starts at zero, cannot be negative and cannot grow. It stays zero, hence θ = 0 and δ = 0. After the start, therefore, the gate voltage acts on q only through the two end values.

13. Beside "steady state": the profile on which a small signal rides

With constant end values q_s at the source and q_d at the drain, (9) requires q + q² to be linear in ξ. Since (1 + 2q)² = 1 + 4(q + q²), this square is linear too. The steady profile q̄ obeys

(12)  (1 + 2q̄)² = (1 + 2q_s)²(1 − ξ) + (1 + 2q_d)²ξ.

For q_s > q_d it falls steadily from source to drain.

14. Beside "non-quasi-static": the slowest relaxation

After a small gate step the ends take new constant values. Let q̄ be the new steady profile and q = q̄ + δ, with δ = 0 at both ends. To first order in δ, (9) becomes

∂δ/∂t = ω_t ∂²P/∂ξ²,  P = (1 + 2q̄)δ.

A mode that decays as exp(−λω_t t) satisfies

−d²P/dξ² = λwP,  w = 1/(1 + 2q̄),  P(0) = P(1) = 0.

This is a Sturm–Liouville problem with positive weight w. Its modes are complete, and its smallest eigenvalue λ₁ is the minimum of

∫₀¹ (dP/dξ)² dξ / ∫₀¹ wP² dξ

over functions that vanish at the ends. For w = 1 the minimum is π². Let q_s ≥ q_d. Since w lies between 1/(1 + 2q_s) and 1/(1 + 2q_d), λ₁ lies between π²(1 + 2q_d) and π²(1 + 2q_s). The trial function P = sin πξ supplies an upper bound that is no larger than the latter:

(13)  π²(1 + 2q_d) ≤ λ₁ ≤ λ_R,  λ_R = (π²/2)/∫₀¹ w sin²(πξ) dξ.

For a small sinusoidal gate signal of angular frequency ω, let P₁ be the slowest mode and A = ∫₀¹ P₁δ dξ, where δ is now the deviation from the steady profile at the mean gate voltage. Two integrations by parts give

dA/dt = −λ₁ω_t A + ω_t[P₁′(0)P(0,t) − P₁′(1)P(1,t)],

where the prime denotes d/dξ. By (10) the end terms are in phase or in antiphase with the gate signal. The response A is their sum divided by λ₁ω_t + iω, in the convention exp(iωt). It lags this forcing by 45° at ω = λ₁ω_t.

15. Beside "L = 2 μm, weak inversion": the numbers

Take T = 300 K. The static dielectric constant of silicon is 11.7 (compiled value at 300 K, Ioffe Institute). The other device parameters are assumed: N_D = 10¹⁷ cm⁻³, an oxide of thickness 10 nm and relative permittivity 4, a hole mobility of 100 cm²/(V s), and a band bending u₀ = 0.8 V at the source. The source is tied to the body, so V = 0 there, and the drain has V = 0.5 V. The gate stands 0.12 V short of the reference, G − G_T = −0.12 V.

The thermal voltage is φ_t = 25.9 mV, and (4) gives n = 1.29. At the source v = −3.61, and (11) yields q_s = 0.0258. At the drain it yields q_d = 1.1 × 10⁻¹⁰. The drift-to-diffusion ratio at the source is 2q_s = 0.0516, which is less than 1, as weak inversion requires.

Premise (f) can be checked along the channel. By (6), u grows from source to drain by 2φ_t(q_s − q_d) = 1.33 mV. Over this range (4) lowers n by 0.019 percent.

The rate constant is

ω_t = μφ_t/L² = 6.46 × 10⁷ s⁻¹.

With the profile (12), the bounds in (13) are 9.870 and λ_R = 10.13. The slowest relaxation time 1/(λ₁ω_t) therefore lies between 1.53 ns and 1.57 ns. The frequency λ₁ω_t/(2π), at which the slowest mode lags its forcing by 45°, lies between 1.02 × 10⁸ Hz and 1.04 × 10⁸ Hz. These values belong to the model device with the assumed parameters.